# Why surface dimers imprint rows of CuPt order in GaInP

**Question.** In a CuPt-ordered alloy such as GaInP, successive {111} cation planes are alternately rich in Ga and in In. The film grows on an (001) surface, from a vapour that supplies the two metals at random. How can pairs of phosphorus atoms at the surface sort metal atoms that lie several layers below, and how much order can they establish before those atoms are buried?

**Answer.** In the elastic model used here, the sorting comes from strain. A dimer makes some cation sites tight and others roomy, and Ga and In differ in size. The argument needs the geometry of the sites, then the energy of exchanging two atoms, then the statistics of a whole layer.

### Which sites can differ

Consider a phosphorus-terminated (001) surface. Let $x$ run along $[1\bar10]$, measured in units of the spacing between neighbouring atomic rows, which is 4.00 Å here. Number the atomic layers from the top, so that odd layers hold P and even layers hold metal.

The top P atoms lie at $x=0,1$ within a repeat length of 2. They form a dimer centred at $x=1/2$. The cations of layer 2 also lie at $x=0,1$, and the mirror operation $x\to1-x$ exchanges them. They are therefore equivalent.

The cations of layer 4 lie at $x=1/2$ and $x=3/2$. The mirror maps each of these rows onto itself, so nothing forces them to be alike. Call the site beneath the dimer A and the site between dimers B. Layer 4 is the first metal layer in which this dimer pattern can distinguish two rows. In layer 6 the rows are again at $x=0,1$ and are equivalent.

### How strain selects an atom

The elastic energy is taken in Keating form. A bond vector $\mathbf r$ with rest length $d$, and a pair of bonds meeting at an atom, contribute

$$
E_{\rm bond}=\frac{3\alpha}{8d^2}(r^2-d^2)^2,\qquad
E_{\rm angle}=\frac{3\beta}{8d_1d_2}
\left(\mathbf r_1\cdot\mathbf r_2+\frac{d_1d_2}{3}\right)^2 .
$$

The algebra may be read in atomic units; numbers are in eV and Å. The dimer is a short, stiff bond of the same form. The constants $\alpha$ and $\beta$ are the same for both metals, so the metals differ in size alone.

The constants can be judged by the bulk modulus they imply. Under a small uniform strain $e$, $r^2-d^2\simeq2d^2e$, so each bond stores $3\alpha d^2e^2/2$. The bracket in the angle term becomes $-2d^2e/3$, so each angle stores $\beta d^2e^2/6$. One metal–P formula unit has 4 bonds and 12 angles, with total energy $2(3\alpha+\beta)d^2e^2$ and volume $16d^3/(3\sqrt3)$. Equating the energy density to $9Be^2/2$ gives

$$
B=\frac{\sqrt3\,(3\alpha+\beta)}{12d}.
$$

With $\alpha=2.8$ and $\beta=0.5$ eV/Å$^2$ and $d=2.451$ Å, this is 0.524 eV/Å$^3$, or about 84 GPa.

Now let the rest length of the bonds around cation $i$ be

$$
d_i=\bar d+\sigma_i\delta,\qquad
\sigma_i=+1\ \text{(In)},\quad -1\ \text{(Ga)},
$$

with $\sigma_i=0$ for an average cation. Let $E_{\rm rel}$ be the energy after all movable atoms, with coordinates $X$, have relaxed. Its derivative is

$$
h_i\equiv\frac{dE_{\rm rel}}{d\sigma_i}
=\frac{\partial E}{\partial\sigma_i}
+\frac{\partial E}{\partial X}\cdot\frac{dX}{d\sigma_i}
=\frac{\partial E}{\partial\sigma_i}.
$$

The second term vanishes because the forces $-\partial E/\partial X$ are zero at the relaxed surface. The first-order preference of a site can thus be read from the strain that is present before Ga or In is put there.

For one bond,

$$
\frac{\partial E_{\rm bond}}{\partial d}
=-\frac{3\alpha}{2d}(r^2-d^2)-\frac{3\alpha}{4d^3}(r^2-d^2)^2
\simeq-3\alpha(r-d),
$$

where the last form keeps the first order in $r-d$. Summing over the four bonds of the cation gives the bond part

$$
h_i^{\rm bond}\simeq-3\alpha\delta\sum_{b=1}^{4}(r_b-\bar d).
$$

If the bonds are compressed, $h_i>0$ and the small atom, $\sigma_i=-1$, lowers the energy. If they are stretched, $h_i<0$ and the large atom does so.

In the relaxed model surface the mean bond length is 2.424 Å at A and 2.475 Å at B, against an unstrained 2.451 Å. Site A is compressed and favours Ga; site B is stretched and favours In.

### The exchange energy

Define $D$ per pair of sites as

$$
D=E(\text{In on A, Ga on B})-E(\text{Ga on A, In on B}).
$$

A positive $D$ favours Ga beneath the dimers. To relate it to the site preferences, expand the relaxed energy in the occupations of layer 4:

$$
E=E_0+\sum_i h_i\sigma_i+\frac12\sum_{i,j}J_{ij}\sigma_i\sigma_j+O(\delta^3).
$$

The two row arrangements in $D$ differ by reversing every $\sigma_i$. The constant and the pair terms do not change under this reversal, while the linear terms change sign. Per A–B pair,

$$
D=(h_A-h_B)-(-h_A+h_B)+O(\delta^3)
=2(h_A-h_B)+O(\delta^3).
$$

For the example, rough lattice constants of 5.45 Å for GaP and 5.87 Å for InP give $\delta=0.0909$ Å. Since $h_A-h_B$ contains four bonds per site, the bond part is

$$
D_{\rm bond}\simeq 8\,\delta\,(3\alpha)(\bar r_B-\bar r_A)
=8(0.0909)(8.4)(2.4753-2.4236)\simeq0.316\ \text{eV}.
$$

The full derivative of the bond energy gives 0.315 eV, and the angles add 0.008 eV, for a total of 0.323 eV. Exchanging the atoms at full size mismatch and relaxing both structures also gives

$$
D=0.323\ \text{eV}=0.0119\ \text{hartree}.
$$

The cubic correction is thus negligible here.

The dimer is the cause of this energy within the model. Without dimers, $D$ vanishes. If the dimer's rest length is increased from 2.2 to 3.1 Å with the other parameters held fixed, $D$ falls to 0.110 eV.

### From one exchange to a layer

Let $y_A$ and $y_B$ be the In fractions on the two kinds of site, and define the order of the layer by $\eta=y_B-y_A$. Random occupation gives $\eta=0$; perfect Ga and In rows give $\eta=1$.

Take $M$ sites of each kind, with $M$ In and $M$ Ga atoms in total. If $n$ In atoms are on A, the other $M-n$ are on B. For independent sites the energy is $nD$ plus a constant. The number of arrangements is $\binom Mn\binom M{M-n}=\binom Mn^2$, so

$$
P(n)\propto\binom Mn^2e^{-nD/kT},\qquad \eta=1-\frac{2\langle n\rangle}{M}.
$$

For one isolated pair, $M=1$, the weights are $1$ and $e^{-D/kT}$. Hence

$$
\eta_{\rm pair}=\frac{1-e^{-D/kT}}{1+e^{-D/kT}}
=\tanh\frac{D}{2kT}.
$$

This result assumes that every pair holds one In and one Ga atom. A layer is not so restricted: one neighbouring A–B pair may hold two In atoms while a distant pair holds two Ga atoms. For large $M$, write $y_A=n/M$ and find the maximum of $\ln P$. Since $d\ln\binom Mn/dn\simeq\ln[(1-y_A)/y_A]$,

$$
2\ln\frac{1-y_A}{y_A}=\frac{D}{kT},\qquad
y_A=\frac1{1+e^{D/2kT}}.
$$

Half filling requires $y_B=1-y_A$, and therefore

$$
\boxed{\eta=1-2y_A=\tanh\frac{D}{4kT}}.
$$

The factor 4 belongs to a large layer of independent sites in exchange equilibrium. When $D\ll kT$, $\eta\simeq D/4kT$, half the locked-pair value. When $D\gg kT$, the missing order is $1-\eta\simeq2e^{-D/2kT}$, compared with $2e^{-D/kT}$ for a locked pair.

At 900 K, $kT=0.0776$ eV, and

$$
\eta=\tanh\frac{0.3227}{4(0.0776)}\simeq\tanh(1.04)\simeq0.78.
$$

The locked-pair formula would give 0.97. With $D$ held fixed, the layer value is 0.82 at 800 K and 0.73 at 1000 K.

For another In fraction $c$, each site has odds $y_i/(1-y_i)=e^{-2(h_i-\mu)/kT}$, where $\mu$ fixes the composition. Dividing the odds on B by those on A gives

$$
\frac{y_B(1-y_A)}{y_A(1-y_B)}=e^{D/kT},\qquad y_A+y_B=2c.
$$

Even for very large $D$, the order then cannot exceed $2\min(c,1-c)$, because the minority species cannot fill all its preferred sites.

### What interactions do to the estimate

The sites are not truly independent, since their strain fields overlap. In mean field, replace the neighbours' occupations by their averages, $m_A=-\eta$ and $m_B=+\eta$. Let $W_A$ be the sum of $J_{ij}$ from an A site to other A sites minus the sum to B sites, and define $W_B$ likewise with A and B interchanged. The effective site terms are

$$
f_A=h_A-\eta W_A,\qquad f_B=h_B+\eta W_B.
$$

Replacing $D=2(h_A-h_B)$ by $2(f_A-f_B)$ gives

$$
\eta=\tanh\frac{D-2\eta(W_A+W_B)}{4kT}.
$$

Calculated in a periodic cell with eight layer-4 sites, $W_A+W_B$ is 0.0325 eV. This sum leaves out the coupling of a site to its own periodic copies, the nearest of which lie two atomic spacings away along the row. These omitted couplings add to the sum: in larger cells it rises to about 0.04 eV, which lowers the mean-field order found below by a further 0.02. The positive sign means that the interactions oppose the row pattern. At the solution, $\eta=0.71$, the effective exchange energy is $0.3227-2(0.712)(0.0325)\simeq0.276$ eV. Interactions thus lower the large-layer estimate from 0.78 to about 0.7.

The same eight-site cell allows a calculation without mean field. All 70 half-filled arrangements were relaxed. The pair expansion reproduces their energies with a standard deviation of error equal to 0.1% of the standard deviation of the energies themselves. The Boltzmann average over the relaxed energies is $\eta=0.81$, against 0.89 for eight independent sites. Both exceed their large-layer counterparts; for independent sites this is the restriction on number fluctuations seen above, in weaker form. The lowest-energy arrangement is the fully row-ordered one.

### Burial and the third dimension

When one new metal–P bilayer is added, the old layer 4 becomes layer 6. The mirror symmetry then removes the first-order difference between its two rows. Independent sites that continued to exchange freely would return to $\eta=0$. The imprint survives if exchange is fast enough in layer 4 and slow enough after burial.

At a growth rate of 2 µm/h, a bilayer of thickness 0.283 nm takes 0.51 s. With an assumed attempt rate $\nu=10^{13}$ s$^{-1}$, one expected exchange in this time $t$ requires $\nu t\,e^{-E_b/kT}=1$, or

$$
E_b=kT\ln(\nu t)\simeq2.27\ \text{eV}.
$$

An exchange barrier well above this value in layer 4 would prevent equilibrium from being reached. The actual barriers were not calculated, so 0.78 and 0.7 are equilibrium estimates, not predictions of the order left in a film.

One ordered layer is also not yet a CuPt crystal. Number the metal layers upward by $k$, and let $u_k$ be the dimer centre that orders layer $k$. The occupation is then

$$
\sigma=-\cos[\pi(x-u_k)].
$$

Successive metal layers are displaced by half a row spacing, so $u_k$ must change by $+1/2$ or $-1/2$, modulo the dimer period of 2. If it always advances by $+1/2$, then $u_k=k/2$ and the occupation is constant on planes $x-k/2=\text{constant}$. These are {111} planes, and the stack is one CuPt variant. Steady steps of $-1/2$ give the other variant with the same row direction.

If the centre alternates as $0,\tfrac12,0,\tfrac12$, the phase factors relative to the first variant are $1,1,-1,-1$, and relative to the second $1,-1,-1,1$. Both sums vanish. Each layer is perfectly ordered, yet neither CuPt variant has any net amplitude. The dimer strain supplies the rows; something else must keep the sense of the phase steps.

There is a weak residual effect two bilayers after ordering, when the rows lie in layer 8. With average atoms in the other layers, the calculated linear exchange energy there is $-0.036$ eV: the preference is reversed, with In favoured beneath the current dimer. After two steps in the same sense the dimer centre has moved by one row spacing and lies above the old In row. Taken alone, the reversed preference would then support the existing order; after a step forward and a step back it would oppose it.

The new layer 4 also acts on layer 8, however. When layer 4 is fully ordered, with Ga beneath the dimers, the exchange energy in layer 8 becomes $+0.018$ eV. The strain then slightly favours the step forward and back. For partial order $\eta_4$ in layer 4 the layer-8 exchange energy is close to $-0.036+0.054\,\eta_4$ eV, which changes sign near $\eta_4=0.67$. At the order of 0.7 to 0.8 found above it is only a few meV, far below $kT$, so there the strain in this model gives no significant preference for either sequence; at $\eta_4=0.5$ it favours the CuPt sequence, by about 0.01 eV. The same coupling weakens the sorting in layer 4: above a fully ordered layer 8 in the CuPt sequence, $D$ is 0.269 eV instead of 0.323 eV, and the independent-site $\eta$ at 900 K is 0.70 instead of 0.78.

### How close this is to a real film

The lattice constants, a growth temperature near 900 K and a rate of 2 µm/h are typical rough values for vapour-grown GaInP, and a bulk modulus near 80 GPa is realistic. Strongly ordered films have order parameters of roughly 0.5, below the equilibrium values found here. Incomplete exchange, imperfect dimer coverage and phase errors between layers could each contribute to the difference; the model does not determine their shares.

A real surface need not carry a complete array of symmetric dimers. Breaking one dimer bond in four, with its two P atoms kept on the surface and free to relax, lowers the average $D$ to 0.254 eV. Inserted in the independent-site formula, this gives $\eta\simeq0.67$ at 900 K; the differences between sites near and far from the broken bond lower it further, to 0.66 when every fourth bond along each dimer row is broken and to 0.63 when every second bond in alternate rows is broken. The other effects sized here are smaller:

- Random Ga and In in layers 2, 6 and 8 lower the independent-site $\eta$ by only 0.01 to 0.02.
- Classical vibrations change $D$ by $-0.006$ eV.
- Making the angular stiffness 25% lower than average for In and 25% higher for Ga changes $D$ by about $-0.001$ eV to first order, and by $-0.002$ eV when the full size mismatch is included.
- Removing the angular forces that involve the dimer bond raises $D$ to 0.330 eV.

Hydrogen on the surface, dimer buckling, charge transfer and chemical differences between Ga–P and In–P bonds are outside this elastic model, and their effect on $D$ has not been sized. Within the model, $D$ is sensitive to the common angular constant, which the bulk modulus hardly constrains: $\beta=0.39$ and $0.65$ eV/Å$^2$ give $D=0.28$ and $0.37$ eV, and an independent-site $\eta$ of 0.72 and 0.83 at 900 K. The numerical output below lists the inputs and most of the results.

## Calculated quantities

```
GaP-like lattice constant: 5.45 angstrom
InP-like lattice constant: 5.87 angstrom
Mean lattice constant: 5.66 angstrom
Mean cation-P bond: 2.4509 angstrom
Half bond-length mismatch: 0.0909 angstrom
Bond constant alpha: 2.80 eV/angstrom^2
Angle constant beta: 0.50 eV/angstrom^2
Dimer bond constant: 4.00 eV/angstrom^2
Dimer rest length: 2.20 angstrom
Bulk modulus, numerical: 0.5241 eV/angstrom^3
Bulk modulus, formula: 0.5241 eV/angstrom^3
Unpaired top P separation: 4.0022 angstrom
Relaxed dimer length: 2.2533 angstrom
Mean bond at A: 2.4236 angstrom
Mean bond at B: 2.4753 angstrom
D from size derivative: 0.3227 eV
Bond part of that D: 0.3151 eV
Angle part of that D: 0.0076 eV
D from relaxed exchange: 0.3227 eV
Same D in atomic units: 0.011859 hartree
D at one tenth mismatch: 0.032270 eV
D with 16 atomic layers: 0.3225 eV
D without dimers: 0.000000 eV
D with 3.1-angstrom rest length: 0.1102 eV
Linear D in layer 6: 0.000000 eV
Linear D in layer 8: -0.035816 eV
Temperature: 900 K
Thermal energy: 0.0776 eV
Large-layer eta: 0.7780
Canonical eta, 4000 site pairs: 0.7781
Single locked-pair eta: 0.9693
Large-layer eta at 800 K: 0.8243
Large-layer eta at 1000 K: 0.7335
Eight-site eta, independent: 0.8938
Eight-site eta, all energies relaxed: 0.8092
Order of lowest eight-site state: 1.0000
Pair-model energy error / spread: 0.0010
Folded J along row: 0.0099 eV
W_A + W_B: 0.0325 eV
Large-layer mean-field eta: 0.7118
Random-surroundings spread of h: 0.0100 eV
Eta in random surroundings: 0.7630
Vibrational change in D: -0.0057 eV
Angular stiffness contrast: -0.25
Stiffness-contrast change in D: -0.0009 eV
D without dimer-angle forces: 0.3304 eV
Linear D, one of four dimers broken: 0.2543 eV
CuPt amplitude, steady phase: 1.0000
Other B-variant, steady phase: 0.0000
Largest B amplitude, zigzag phase: 0.0000
Growth rate: 2.0 micrometre/h
Growth rate: 0.5556 nm/s
Monolayer time: 0.5094 s
Assumed attempt rate: 1.0e+13 1/s
Barrier for one exchange per layer: 2.2692 eV
```
